# Lifetime broadening of hot electrons and the limits of golden-rule rates: a program that tests the result

```python
"""
Result under test: a state whose occupation decays at rate Gamma has a
Lorentzian energy profile of full width hbar*Gamma. For 1e14 per second this is
close to a silicon optical phonon, so single-phonon steps are blurred, while the
total golden-rule rate survives if the final-state continuum is smooth.

Symbols: rate = Gamma (1/s); width = hbar*Gamma (eV), full width at half maximum;
phonon = optical-phonon energy (eV); joint_half = half width (eV) of a transition
between two states that both decay at Gamma; onset distance x = final energy
measured from a square-root onset of the density of states (eV).
Material inputs are rough typical values for hot electrons in silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

hbar_ev = const.hbar / const.e
kb_ev = const.k / const.e

# Inputs
rate = 1.0e14              # 1/s
phonon = 0.063             # eV
electron_energy = 2.0      # eV above the conduction-band edge
field = 0.3e8              # V/m, equal to 0.3 MV/cm
speed = 5.0e5              # m/s along the field, equal to 5e7 cm/s
ripple_amplitude = 0.30    # relative ripple of the density of states
ripple_period = 1.0        # eV
phonon_spread = 0.010      # eV
ionization_rate = 1.0e12   # 1/s, upper allowance

width = hbar_ev * rate
lifetime = 1.0 / rate
phonon_period = 2 * np.pi * hbar_ev / phonon
joint_half = width


def lorentzian(energy, half_width):
    return half_width / np.pi / (energy**2 + half_width**2)


# One level in the middle of a flat band, coupled so that the golden rule
# gives the same rate whatever the band width.
def level_in_band(half_band, count=1601):
    levels = np.linspace(-half_band, half_band, count)
    spacing = levels[1] - levels[0]
    coupling = np.sqrt(width * spacing / (2 * np.pi))
    matrix = np.diag(np.concatenate(([0.0], levels)))
    matrix[0, 1:] = coupling
    matrix[1:, 0] = coupling
    energies, vectors = np.linalg.eigh(matrix)
    return energies, vectors[0]**2


def survival(energies, weights, time):
    return abs(np.sum(weights * np.exp(-1j * energies * time / hbar_ev)))**2


wide_half_band = 2.0
wide_e, wide_w = level_in_band(wide_half_band)
narrow_e, narrow_w = level_in_band(phonon)
right = (wide_e > 0) & (wide_e < 0.3)
half_height = wide_w.max() / 2
measured_width = 2 * np.interp(half_height, wide_w[right][::-1],
                               wide_e[right][::-1])
# Finite level spacing and finite band each widen the profile by about 1%.
assert abs(measured_width / width - 1) < 0.04
wide_p = [survival(wide_e, wide_w, n * lifetime) for n in (1, 3)]
narrow_p = [survival(narrow_e, narrow_w, n * lifetime) for n in (1, 3)]
# The finite wide band shifts the survival by about 1%.
for n, value in zip((1, 3), wide_p):
    assert abs(value / np.exp(-n) - 1) < 0.03
assert narrow_p[0] > 1.5 * np.exp(-1)


# Transition between two decaying states: time integration against closed form.
# Rates and detuning here are in units of the initial decay rate.
def emitted_weight(gamma_i, gamma_f, detuning):
    def motion(t, y):
        b = y[0] + 1j * y[1]
        db = np.exp(-gamma_i * t / 2) - (gamma_f / 2 + 1j * detuning) * b
        return [db.real, db.imag, abs(b)**2]
    run = solve_ivp(motion, (0, 60), [0.0, 0.0, 0.0], rtol=1e-8, atol=1e-10)
    return run.y[2, -1]


for gamma_f in (0.6, 1.7):
    mean = (1.0 + gamma_f) / 2
    for detuning in (0.0, 0.5, 1.3):
        closed = 2 * mean / (gamma_f * (mean**2 + detuning**2))
        assert abs(emitted_weight(1.0, gamma_f, detuning) / closed - 1) < 1e-4


# Ladder of equal lines one phonon apart: explicit sum against closed form.
def ladder_visibility_sum(full_width):
    steps = np.arange(-200000, 200001) * phonon
    top = lorentzian(steps, full_width / 2).sum()
    bottom = lorentzian(steps + phonon / 2, full_width / 2).sum()
    return (top - bottom) / (top + bottom)


def ladder_visibility(full_width):
    return 1 / np.cosh(np.pi * full_width / phonon)


for full_width in (0.1 * phonon, width, 2 * width):
    assert abs(ladder_visibility_sum(full_width)
               / ladder_visibility(full_width) - 1) < 1e-3
limit_width = np.arccosh(2.0) / np.pi * phonon
limit_rate = limit_width / (2 * hbar_ev)
assert abs(ladder_visibility_sum(2 * hbar_ev * limit_rate) - 0.5) < 1e-4


# Square-root onset seen through the joint line: quadrature against closed form.
def blurred_root(x):
    return np.sqrt(x + 1j * joint_half).real


def blurred_root_quad(x):
    def integrand(u):
        return 2 * u**2 * lorentzian(u**2 - x, joint_half)
    centre = np.sqrt(max(x, 0.01))
    cut = 3 * centre
    inner = quad(integrand, 0, cut, points=[centre], limit=300)[0]
    return inner + quad(integrand, cut, np.inf, limit=300)[0]


for x in (-0.1, 0.0, 0.01, phonon, electron_energy - phonon):
    assert abs(blurred_root_quad(x) / blurred_root(x) - 1) < 1e-5


def onset_ratio(x):
    return blurred_root(x) / np.sqrt(x)


# Periodic ripple in the density of states seen through the joint line.
ripple_left = np.exp(-2 * np.pi * joint_half / ripple_period)
ripple_quad = 2 * quad(lambda e: lorentzian(e, joint_half), 0, np.inf,
                       weight='cos', wvar=2 * np.pi / ripple_period)[0]
assert abs(ripple_quad / ripple_left - 1) < 1e-5
crest_change = (1 + ripple_amplitude * ripple_left) / (1 + ripple_amplitude) - 1
trough_change = (1 - ripple_amplitude * ripple_left) / (1 - ripple_amplitude) - 1

# Field during a collision: the extra phase reaches one radian at field_time.
field_time = np.sqrt(2 * const.hbar / (const.e * field * speed))
field_scale = hbar_ev / field_time
test_mass = 0.3 * const.m_e
k_final = 4.0e8
k_initial = k_final + test_mass * speed / const.hbar


def mismatch(t):
    shift = const.e * field * t / const.hbar
    return const.hbar**2 / (2 * test_mass) * ((k_initial + shift)**2
                                              - (k_final + shift)**2)


phase = quad(lambda s: (mismatch(s * field_time) - mismatch(0.0))
             * field_time / const.hbar, 0, 1)[0]
assert abs(phase - 1) < 1e-6
field_gain = field * speed * lifetime


# Thermal phonon number: closed form against the Boltzmann sum.
def phonon_number(temperature):
    return 1 / np.expm1(phonon / (kb_ev * temperature))


quanta = np.arange(200)
for temperature in (300.0, 400.0):
    boltzmann = np.exp(-quanta * phonon / (kb_ev * temperature))
    direct = (quanta * boltzmann).sum() / boltzmann.sum()
    assert abs(direct / phonon_number(temperature) - 1) < 1e-9
rate_growth = (2 * phonon_number(400.0) + 1) / (2 * phonon_number(300.0) + 1)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("input scattering rate", rate, "1/s", ".1e")
show("input optical-phonon energy", 1e3 * phonon, "meV")
show("input electron energy above band edge", electron_energy, "eV")
show("input field", field / 1e8, "MV/cm")
show("input electron speed along the field", speed * 100, "cm/s", ".1e")
show("hbar", hbar_ev, "eV s", ".5e")
show("lifetime", 1e15 * lifetime, "fs")
show("full width hbar*Gamma", 1e3 * width, "meV", ".2f")
show("half width hbar*Gamma/2", 1e3 * width / 2, "meV", ".2f")
show("full width / phonon energy", width / phonon, "", ".3f")
show("omega*tau", phonon / width, "", ".3f")
show("phonon period", 1e15 * phonon_period, "fs", ".1f")
show("phonon period / lifetime", phonon_period / lifetime, "", ".2f")
show("half width of wide test band", wide_half_band, "eV")
show("full width from diagonalization", 1e3 * measured_width, "meV", ".1f")
show("joint full width, both states decaying", 2e3 * joint_half, "meV", ".1f")
show("ladder visibility, width of one state", ladder_visibility(width))
show("ladder visibility, joint width", ladder_visibility(2 * width))
show("joint full width at half visibility", 1e3 * limit_width, "meV", ".1f")
show("rate per state at half visibility", limit_rate, "1/s", ".2e")
for n, w_p, n_p in zip((1, 3), wide_p, narrow_p):
    show(f"survival after {n} lifetimes, exponential", np.exp(-n), "", ".4f")
    show(f"survival after {n} lifetimes, wide band", w_p, "", ".4f")
    show(f"survival after {n} lifetimes, one-phonon band", n_p, "", ".4f")
show("blurred/sharp root 10 meV above onset", onset_ratio(0.010), "", ".3f")
show("blurred/sharp root one phonon above onset", onset_ratio(phonon), "", ".3f")
far = electron_energy - phonon
show("final energy after one emission", far, "eV", ".3f")
show("relative change there, root continued to infinite energy", onset_ratio(far) - 1, "", ".2e")
show("input ripple amplitude", 100 * ripple_amplitude, "%")
show("input ripple period", ripple_period, "eV")
show("fraction of ripple left", ripple_left, "", ".3f")
show("change of averaged density of states at ripple crest", 100 * crest_change, "%", ".1f")
show("change of averaged density of states at ripple trough", 100 * trough_change, "%", ".1f")
show("field phase time", 1e15 * field_time, "fs", ".1f")
show("field energy scale", 1e3 * field_scale, "meV", ".1f")
show("energy gained from field in one lifetime", 1e3 * field_gain, "meV", ".0f")
show("phonon number at 300 K", phonon_number(300.0), "", ".3f")
show("phonon number at 400 K", phonon_number(400.0), "", ".3f")
show("phonon-limited rate, 400 K / 300 K", rate_growth, "", ".3f")
show("input optical-phonon spread", 1e3 * phonon_spread, "meV")
show("phonon spread / joint full width", phonon_spread / (2 * width), "", ".3f")
show("input impact-ionization rate allowance", ionization_rate, "1/s", ".1e")
show("its share of the width", 1e3 * hbar_ev * ionization_rate, "meV", ".2f")
print("no test failed")
```

Printed output:

```
input scattering rate: 1.0e+14 1/s
input optical-phonon energy: 63 meV
input electron energy above band edge: 2 eV
input field: 0.3 MV/cm
input electron speed along the field: 5.0e+07 cm/s
hbar: 6.58212e-16 eV s
lifetime: 10 fs
full width hbar*Gamma: 65.82 meV
half width hbar*Gamma/2: 32.91 meV
full width / phonon energy: 1.045
omega*tau: 0.957
phonon period: 65.6 fs
phonon period / lifetime: 6.56
half width of wide test band: 2 eV
full width from diagonalization: 67.4 meV
joint full width, both states decaying: 131.6 meV
ladder visibility, width of one state: 0.07498
ladder visibility, joint width: 0.002819
joint full width at half visibility: 26.4 meV
rate per state at half visibility: 2.01e+13 1/s
survival after 1 lifetimes, exponential: 0.3679
survival after 1 lifetimes, wide band: 0.3714
survival after 1 lifetimes, one-phonon band: 0.7313
survival after 3 lifetimes, exponential: 0.0498
survival after 3 lifetimes, wide band: 0.0493
survival after 3 lifetimes, one-phonon band: 0.0181
blurred/sharp root 10 meV above onset: 1.957
blurred/sharp root one phonon above onset: 1.106
final energy after one emission: 1.937 eV
relative change there, root continued to infinite energy: 1.44e-04
input ripple amplitude: 30 %
input ripple period: 1 eV
fraction of ripple left: 0.661
change of averaged density of states at ripple crest: -7.8 %
change of averaged density of states at ripple trough: 14.5 %
field phase time: 9.4 fs
field energy scale: 70.3 meV
energy gained from field in one lifetime: 150 meV
phonon number at 300 K: 0.096
phonon number at 400 K: 0.192
phonon-limited rate, 400 K / 300 K: 1.161
input optical-phonon spread: 10 meV
phonon spread / joint full width: 0.076
input impact-ionization rate allowance: 1.0e+12 1/s
its share of the width: 0.66 meV
no test failed
```
